# The Williamson-Hall line and the bias from uncorrected instrument width

A diffraction peak from a nanocrystalline film is broadened by the small size of the crystallites, by lattice strain that varies from place to place, and by the diffractometer. The problem is to separate the first two, and to find what happens to the result if the third is ignored.

Let \(\theta\) be the Bragg angle, half the scattering angle, and \(\lambda\) the wavelength. A breadth \(\beta\) means the integral breadth: peak area divided by peak height, on the \(2\theta\) scale, in radians. Scattering is kinematic (each X-ray scatters once), and peaks are narrow enough for Bragg's law to be linearised across them.

## (a) Size broadening

**Divide the crystallites into columns of lattice planes stacked along the diffraction vector. Find the peak breadth for an arbitrary distribution of column lengths. Which distribution gives a Lorentzian peak?**

**Solution.** Let \(s=2\sin\theta/\lambda\). Planes of spacing \(d\) scatter in phase at \(sd=1\), which is Bragg's law. With \(h=sd-1\), neighbouring planes differ in phase by \(2\pi h\), apart from a whole turn. A column of \(N\) planes scatters the intensity

\[
I_N(h)=\left|\sum_{j=0}^{N-1}e^{2\pi i jh}\right|^2
=\sum_{m=-(N-1)}^{N-1}(N-|m|)\,e^{2\pi i mh},
\]

because \(N-|m|\) pairs of planes are separated by \(m\) spacings. Integrated over one period of \(h\), only the term \(m=0\) survives, so the area is \(N\). At \(h=0\) all amplitudes add, so the height is \(N^2\). Different columns are taken to scatter incoherently, so areas and heights are averaged separately. The breadth in \(h\) is \(\langle N\rangle/\langle N^2\rangle\), and since \(dh=d\,ds\), the breadth in \(s\) is

\[
\beta_s=\frac1D,\qquad D=d\,\frac{\langle N^2\rangle}{\langle N\rangle}.
\]

A column's volume is proportional to \(N\), so \(D\) is the volume-weighted mean column length. Long columns count more than in the plain average \(d\langle N\rangle\).

To return to angle, differentiate \(s\):

\[
ds=\frac{2\cos\theta}{\lambda}\,d\theta=\frac{\cos\theta}{\lambda}\,d(2\theta)
\quad\Rightarrow\quad
\beta_{\rm size}=\frac{\lambda}{D\cos\theta}.
\]

This is the Scherrer equation. Its numerical constant is 1 for this definition of size and breadth; another definition of either changes the constant.

For the shape, try the geometric distribution \(p_N=(1-r)r^{N-1}\), with \(0<r<1\). The averaged coefficient of \(e^{2\pi i mh}\), for \(m\ge0\), is

\[
\sum_{N>m}(N-m)p_N=r^m\sum_{k\ge1}k(1-r)r^{k-1}=\frac{r^m}{1-r}.
\]

Divided by its value at \(m=0\), it is \(r^{|m|}\). Summing the two geometric series gives

\[
\sum_m r^{|m|}e^{2\pi i mh}=\frac{1-r^2}{(1-r)^2+4r\sin^2\pi h}.
\]

For long columns \(1-r\ll1\), and near the peak \(\sin\pi h\simeq\pi h\). The profile is then proportional to \(1/[1+(2\pi h/(1-r))^2]\), a Lorentzian. For this distribution \(D/d=(1+r)/(1-r)\simeq2/(1-r)\), so the profile is \(1/[1+(\pi hD/d)^2]\), whose breadth in \(s\) is again \(1/D\).

## (b) Strain broadening

**Each column has a uniform strain \(e=\delta d/d\), which varies between columns. Find the breadth.**

**Solution.** Differentiate \(\lambda=2d\sin\theta\) at fixed \(\lambda\):

\[
0=\delta d\,\sin\theta+d\cos\theta\,\delta\theta
\quad\Rightarrow\quad
\delta(2\theta)=-2e\tan\theta .
\]

The minus sign says that stretched columns diffract at lower angle. It reverses the profile but does not affect its breadth. If the distribution of \(e\) has integral breadth \(W\), then \(\beta_{\rm strain}=2W\tan\theta\). Defining the microstrain as \(\varepsilon=W/2\) gives

\[
\beta_{\rm strain}=4\varepsilon\tan\theta .
\]

The meaning of \(\varepsilon\) depends on the distribution. A Gaussian of standard deviation \(\sigma\) has height \(1/(\sqrt{2\pi}\,\sigma)\), so \(W=\sqrt{2\pi}\,\sigma\) and \(\varepsilon=\sqrt{\pi/2}\,\sigma\). A Lorentzian of half width \(\gamma\) at half maximum has \(W=\pi\gamma\) and no finite rms strain, so \(\varepsilon\) must then be read as a breadth.

A strain common to all columns shifts the peak without broadening it. The microstrain therefore measures the spread of strain, not the mean film stress.

## (c) The straight line

**Suppose that size, strain and instrument profiles are independent and Lorentzian. Combine them, and show how a plot separates size from strain.**

**Solution.** Independence means that the strain distribution is the same for columns of every length, and that the instrument smears each peak in the same way whatever its origin. The observed profile is then a convolution. Let \(P(x)\) be a symmetric profile of unit area, with \(x\) the offset in \(2\theta\) and Fourier transform \(F(t)\). Its height is \(P(0)=\int F(t)\,dt\), so

\[
\beta=\frac{1}{\int_{-\infty}^{\infty}F(t)\,dt}.
\]

For \(F=e^{-2\beta|t|}\), the inverse transform is

\[
\int_{-\infty}^{\infty}e^{-2\beta|t|+2\pi ixt}\,dt
=\frac{4\beta}{4\beta^2+4\pi^2x^2}
=\frac{1/\beta}{1+(\pi x/\beta)^2},
\]

a Lorentzian of breadth \(\beta\). Convolution multiplies transforms, so the exponents add, and with them the breadths. With instrument breadth \(b\),

\[
\beta_{\rm obs}=\frac{\lambda}{D\cos\theta}+4\varepsilon\tan\theta+b .
\]

Multiply by \(\cos\theta\):

\[
\beta_{\rm obs}\cos\theta=\frac{\lambda}{D}+4\varepsilon\sin\theta+b\cos\theta .
\]

If \(b\) is first subtracted from each breadth, what remains is the Williamson-Hall line: plotted against \(\sin\theta\), it has intercept \(\lambda/D\) and slope \(4\varepsilon\). The separation works because size gives a fixed breadth in \(s\), whereas strain gives a breadth proportional to \(s\). It requires the same \(D\) and \(\varepsilon\) for all reflections.

## (d) The bias when the instrument is ignored

**Let \(b\) be constant in \(2\theta\) and left uncorrected. A least-squares line is fitted to the plot. Find the errors of intercept and slope, and their signs. Is the intercept simply raised by \(b\)?**

**Solution.** Write \(x=\sin\theta\) from here on. A weighted least-squares line \(A+Bx\) through data \(y_i\) obeys

\[
\sum_iw_i(y_i-A-Bx_i)=0,\qquad
\sum_iw_ix_i(y_i-A-Bx_i)=0 .
\]

These equations are linear, so the fit to a sum of contributions is the sum of their fits. The sample part is already a line and is reproduced. The instrument adds \(b\) times the line \(c_0+c_1x\) fitted to \(f(x)=\cos\theta=\sqrt{1-x^2}\):

\[
A=\frac{\lambda}{D}+c_0b,\qquad B=4\varepsilon+c_1b .
\]

The signs follow from the curvature \(f''=-(1-x^2)^{-3/2}<0\). Take at least three distinct angles between 0 and 90 degrees, and positive weights. The residual \(R(x)=f(x)-c_0-c_1x\) is strictly concave, so it has at most two zeros and cannot vanish at all the data points. Since \(\sum w_iR_i=0\), it takes both signs on the data. If it changed sign once, at \(x_*\), the products \((x_i-x_*)R_i\) would all have one sign or vanish, and \(\sum w_i(x_i-x_*)R_i\) could not be zero, as the two fit conditions require. Hence \(R\) has two zeros, both within the data range. With just two angles, the line passes through both points and the same conclusion holds.

The fitted line is therefore a chord of \(f\), meeting it at two angles \(\theta_1<\theta_2\). Its slope is

\[
c_1=\frac{\cos\theta_2-\cos\theta_1}{\sin\theta_2-\sin\theta_1}
=-\tan\frac{\theta_1+\theta_2}{2}<0 .
\]

With \(\bar\theta=(\theta_1+\theta_2)/2\), its intercept is

\[
c_0=\cos\theta_1+\sin\theta_1\tan\bar\theta
=\frac{\cos(\theta_1-\bar\theta)}{\cos\bar\theta}
=\frac{\cos[(\theta_2-\theta_1)/2]}{\cos[(\theta_1+\theta_2)/2]}>1,
\]

because the half difference is smaller than the half sum. The intercept is thus raised by more than \(b\). The instrument term falls with \(\sin\theta\), and extrapolating that fall back to the axis overshoots its true value there.

The apparent size and strain are

\[
D_{\rm app}=\frac{\lambda}{\lambda/D+c_0b}=\frac{D}{1+c_0bD/\lambda},
\qquad
\varepsilon_{\rm app}=\varepsilon+\frac{c_1b}{4}.
\]

Both are too small. For \(c_0bD/\lambda\ll1\) the size error is approximately \(-c_0bD^2/\lambda\), which grows as the square of the size. For large \(D\), the apparent size saturates at \(\lambda/(c_0b)\), which describes the instrument and the choice of peaks rather than the film. If \(\varepsilon<|c_1|b/4\), the fitted slope is negative, although no real strain distribution has a negative breadth.

## (e) A tungsten film

**Take \(\lambda=0.154\) nm (Cu K\(\alpha_1\)), \(D=40\) nm, \(\varepsilon=0.0015\) and \(b=0.10^\circ\), with seven reflections from 110 to 321. What does an uncorrected plot report, and would its shape reveal the error?**

**Solution.** The reflections lie between \(2\theta=40.2^\circ\) and \(130.7^\circ\) for a lattice parameter of 0.317 nm. At 110 the size and strain breadths are \(0.235^\circ\) and \(0.126^\circ\), so the instrument raises the total from \(0.361^\circ\) to \(0.461^\circ\). At 321 it raises the total from \(1.278^\circ\) to \(1.378^\circ\).

An unweighted fit to \(\cos\theta\) gives \(c_0=1.30\) and \(c_1=-0.90\). With \(b=0.001745\) rad,

\[
A=\frac{0.154}{40}+0.00227=0.00385+0.00227=0.00612,
\]
\[
D_{\rm app}=\frac{0.154\ {\rm nm}}{0.00612}\simeq25\ {\rm nm}\quad(250\ \text{Å}).
\]

The size is 37% below its true value. Adding \(b\) alone to the intercept would have predicted \(0.154/0.005595\simeq27.5\) nm. For the strain,

\[
\varepsilon_{\rm app}=\frac{0.00600-0.00157}{4}\simeq0.00111\quad(0.111\%),
\]

which is 26% too low.

These results were tested on profiles built from the plane sum in closed form, with geometrically distributed columns, Lorentzian strains cut off at \(|e|=0.05\), Bragg's law without linearisation, and a numerical convolution with the instrument. Their widths at half maximum, converted to integral breadths by the Lorentzian factor \(\pi/2\), gave 25.15 nm and 0.001107 without correction; the formulas give 25.16 nm and 0.001107.

The uncorrected plot remains nearly straight: the fitted line misses the points by at most 1.2% of their values. In breadth, the misfit is about \(0.016^\circ\) at 321 and at most about \(0.006^\circ\) at the other peaks, so random errors of \(0.01^\circ\) could easily hide the curvature. A line that looks straight at this precision does not show that the instrument has been removed.

With the same instrument and reflections, a true size of 100 nm would appear as 40 nm, and 200 nm as 51 nm. The ceiling is 68 nm. An uncorrected 40 nm could therefore belong to a film with crystallites two and a half times larger. The slope would turn negative for \(\varepsilon\) below about 0.0004.

## (f) An instrument width that varies with angle

**Generalise the bias to \(b(\theta)\), and apply it to a spread of wavelengths.**

**Solution.** The argument from linearity is unchanged: the bias is the line fitted to \(b(\theta)\cos\theta\). For a wavelength spread, differentiate Bragg's law at fixed \(d\):

\[
\delta\lambda=2d\cos\theta\,\delta\theta
\quad\Rightarrow\quad
\delta(2\theta)=2\tan\theta\,\frac{\delta\lambda}{\lambda}.
\]

A relative integral breadth \(w\) of the spectrum gives \(b\cos\theta=2w\sin\theta\). Within the linearised law, the intercept is untouched and \(\varepsilon\) is raised by \(w/2\).

The sign of the strain error therefore depends on the origin of the instrument width: a constant width lowers the apparent strain, and a spectral width raises it. For a rough relative full width at half maximum of \(3\times10^{-4}\) and a Lorentzian line, \(w=(\pi/2)\times3\times10^{-4}=4.7\times10^{-4}\). The added strain is 0.00024, or 16% of the film's 0.0015. This spectral breadth alone is about \(0.02^\circ\) at 110 and \(0.12^\circ\) at 321, more than the \(0.10^\circ\) of part (e). With this radiation the constant \(b\) can therefore stand only for the geometric part of the instrument width. If both parts are left in, the apparent size stays at 25 nm, but the two strain errors partly cancel: \(\varepsilon_{\rm app}\simeq0.00134\), about 10% low instead of 26%.

## (g) Other peak shapes

**How does the bias change if all profiles are Gaussian? What if the sample is Lorentzian and the instrument Gaussian?**

**Solution.** A Gaussian of breadth \(\beta\) has \(F=e^{-\pi\beta^2t^2}\), since this integrates to \(1/\beta\). Multiplying transforms now adds squares of breadths:

\[
(\beta_{\rm obs}\cos\theta)^2
=\left(\frac{\lambda}{D}\right)^2+16\varepsilon^2x^2+b^2(1-x^2).
\]

Plotted against \(x^2=\sin^2\theta\), this is a straight line even with \(b\) left in. The intercept is raised by \(b^2\) and the slope lowered by \(b^2\), so within this model curvature gives no warning at all. For the film's numbers,

\[
D_{\rm app}=\frac{0.154\ {\rm nm}}{\sqrt{0.00385^2+0.001745^2}}\simeq36\ {\rm nm}.
\]

The error is smaller than before because it begins at order \(b^2\). An all-Gaussian model is an approximation, however: the coefficients \(N-|m|\) in part (a) give the size transform a cusp at the origin, which a Gaussian lacks.

For a Lorentzian sample of breadth \(\beta_L\) and a Gaussian instrument,

\[
\frac1\beta=2\int_0^\infty e^{-2\beta_Lt-\pi b^2t^2}\,dt .
\]

Set \(k=\beta_L/(\sqrt\pi\,b)\) and \(u=\sqrt\pi\,bt+k\). The exponent becomes \(k^2-u^2\), and

\[
\frac1\beta=\frac{2e^{k^2}}{\sqrt\pi\,b}\int_k^\infty e^{-u^2}du
=\frac{e^{k^2}\operatorname{erfc}k}{b}.
\]

When \(b\ll\beta_L\), expanding \(e^{-\pi b^2t^2}\simeq1-\pi b^2t^2\) in the first integral gives

\[
\frac1\beta\simeq\frac1{\beta_L}-\frac{\pi b^2}{2\beta_L^3}
\quad\Rightarrow\quad
\beta\simeq\beta_L+\frac{\pi b^2}{2\beta_L}.
\]

The instrument then adds much less than \(b\), and subtracting all of \(b\) overcorrects. With the full formula, the film appears as 32 nm if nothing is corrected and as 62 nm if \(b\) is subtracted linearly. For the size, the wrong correction here does more harm than none. The instrument's shape is needed as well as its width.

## (h) Limits in a real film

**Which neglected effects matter for this film, and how well must \(b\) be known?**

**Solution.** The chosen size, strain and instrument width are rough values in the regime of a nanocrystalline tungsten film on a laboratory diffractometer. When the strain spread comes from a spread of elastic stress, tungsten suits the assumption of one \(\varepsilon\) because it is nearly elastically isotropic: rough stiffness constants give Young's moduli between 404 and 410 GPa along the seven plane normals. If the columns share a distribution of uniaxial stress along the plane normals, rather than of strain, the fitted size moves only from 40 to 39.8 nm. An elastically anisotropic metal would fit this assumption less well.

Measurement choices matter more. Lorentzian tails are long. If each peak is scanned over five breadths on either side and a flat background is drawn through the ends, 92% of the breadth is kept. For the sample profile alone the size rises to 43 nm; if the observed peaks are truncated in this way and the full \(b\) is then subtracted, it rises to about 46 nm. An unremoved K\(\alpha_2\) line, at a rough relative separation of 0.0025, lies about \(0.10^\circ\) from the first peak and \(0.62^\circ\) from the last. These offsets are roughly 30% and 50% of the sample breadths, so the line must be removed or modelled. Independent random errors of \(0.01^\circ\) in the breadths give a standard uncertainty of about 2 nm in \(D\).

The model also assumes uniform strain within each column. Dislocations strain the lattice non-uniformly, and the full effect on \(D\) and \(\varepsilon\) is not estimated here. They also make \(\varepsilon\) depend on the reflection even in an elastically isotropic crystal. For screw dislocations along \(\langle111\rangle\) the mean-square strain along the diffraction vector is proportional to the average of \(\cos^2\psi\sin^2\psi\), with \(\psi\) the angle between that vector and the dislocation line. This average is 2/9 for 200, 1/9 for 110 and 2/27 for 222, so \(\varepsilon\) differs by \(\sqrt3\) between 200 and 222, and near isotropy does not secure a single line.

An error \(\delta b\) in the calibrated width acts like an uncorrected width of that amount. For Lorentzian profiles, with \(b\) constant in angle and underestimated by \(\delta b\), the condition for a small relative size error is

\[
\frac{c_0\,\delta b\,D}{\lambda}\ll1 .
\]

For \(\delta b=0.01^\circ\), a true 40 nm is found as 38 nm, but a true 200 nm as 154 nm. The same calibration that serves for small crystallites fails for large ones, because their contribution to the intercept, \(\lambda/D\), is smaller. The remaining computed values are in the numerical output below.

## Computed values

```
wavelength 0.154 nm, lattice 0.317 nm
true D 40.0 nm, true eps 0.00150
instrument b 0.100 deg = 0.001745 rad
hkl, 2theta, size, strain, sample, observed breadth (deg)
110 40.18 0.2349 0.1257 0.3606 0.4606
200 58.13 0.2524 0.1911 0.4434 0.5434
211 73.02 0.2745 0.2545 0.5289 0.6289
220 86.79 0.3036 0.3250 0.6286 0.7286
310 100.37 0.3445 0.4124 0.7569 0.8569
222 114.58 0.4082 0.5353 0.9436 1.0436
321 130.70 0.5289 0.7491 1.2779 1.3779
largest simulated breadth deviation 0.016 %
largest Lorentzian shape error 9.6e-06 of peak
c0 1.3015, c1 -0.9005 (dimensionless)
random sets: min c0 1.0151, max c1 -0.2027
true intercept 0.003850 rad
intercept bias c0*b 0.002272 rad
uncorrected intercept 0.006122 rad
true slope 0.006000 rad, bias -0.001572 rad
uncorrected slope 0.004428 rad
apparent D 25.16 nm = 251.6 angstrom
apparent eps 0.001107 = 0.1107 %
simulated, no instrument: D 39.99 nm, eps 0.001500
simulated, uncorrected: D 25.15 nm, eps 0.001107
largest misfit of uncorrected line 1.23 %
apparent-size ceiling 67.80 nm
slope turns negative below eps 0.000393
true D 20 nm: apparent D 15.44 nm
true D 100 nm: apparent D 40.40 nm
true D 200 nm: apparent D 50.63 nm
calibration error 0.010 deg, b too small:
  true D 40 nm: found D 37.77 nm
  true D 200 nm: found D 154.44 nm
all-Gaussian, uncorrected: D 36.43 nm, eps 0.001435
Gaussian instrument, uncorrected: D 32.32 nm
Gaussian instrument, b subtracted: D 61.75 nm
scan +-5 breadths: breadth kept 92.29 %, D 43.34 nm
spectral FWHM 3.0e-04: added eps 0.000236
relative K-alpha doublet separation 0.0025
K-alpha2 offset, first and last peak: 0.105, 0.624 deg
C11, C12, C44: 520, 205, 160 GPa
Young modulus range 404.1 to 409.5 GPa
D with elastic anisotropy 39.79 nm
breadth noise 0.010 deg: D uncertainty 2.12 nm
```
